**Kerr response of a porous dielectric: fourth moment against squared second moment**

For real permittivities, the program tests the result $\chi_e=f\chi_m\langle|\mathbf E|^4\rangle_m/E_0^4$, where $\chi_m$ is the Kerr coefficient of the matrix, $f$ its volume fraction, $\mathbf E$ the linear field and $E_0$ the mean field. It solves a periodic cell with a spherical pore by finite elements, both for the linear field and with field-dependent permittivity. It asserts that the cubic coefficient of the nonlinear solution matches the fourth moment, and that it differs from the squared second moment by more than 2 %. On the coarse mesh these three numbers are 0.618108, 0.618112 and 0.553784. Further assertions cover the reciprocity identity at strong nonlinearity, the permittivity derivative, the Maxwell Garnett values, the dilute-pore laws and agreement between mesh extrapolations. At porosity 0.30, with the mean field along a cube edge of this lattice, the squared second moment falls 10.5 % short of the true coefficient. The shortfall depends on the field direction as well as on porosity. A lossy case at porosity 0.03 shows the opposite sign: the true magnitude is 0.958 of the product estimate. The program also sizes neglected effects. For an assumed modulus of 8 GPa and a permittivity unaffected by strain, electrostatic thinning changes the capacitance by more than 20 times the Kerr change.

## Numerical check

```python
# RESULT UNDER TEST
# A composite obeys D/eps0 = eps*E + chi*|E|^2*E, with chi nonzero in the matrix only.
# To first order in chi, for real permittivities, its effective Kerr coefficient is
#     chi_e = f * chi_m * <|E|^4>_m / E0^4        (E = linear field, f = matrix fraction)
# and the estimate chi_dec = f * chi_m * <|E|^2>_m^2 / E0^4 is too small for real
# positive permittivities, by the relative variance of |E|^2 in the matrix.
# Symbols: p porosity, eps_m / eps_p matrix / pore permittivity,
#     beta = (eps_p - eps_m)/(eps_p + 2 eps_m), E0 = 1 in all cell calculations.
# Method: trilinear finite elements on one octant of a periodic cell with a
# spherical pore; the mesh follows the pore surface. Cell volume is 1.
from itertools import product
from types import SimpleNamespace
import numpy as np
from scipy import constants as const
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import spsolve


def build_cell(p, n, aspect=1.0):
    """Mesh with n x n elements per cube face; aspect stretches the cell along z."""
    half = 0.5 * np.array([aspect ** -0.5, aspect ** -0.5, aspect])
    radius = (3 * p / (4 * np.pi)) ** (1 / 3)
    assert radius < half.min()
    n_in, n_out = n // 2, n
    levels = n_in + n_out
    i, j = np.meshgrid(np.arange(n + 1), np.arange(n + 1), indexing="ij")
    cube = np.full((3, n + 1, n + 1, 3), n)
    for face in range(3):
        others = [k for k in range(3) if k != face]
        cube[face, :, :, others[0]] = i
        cube[face, :, :, others[1]] = j
    outer = cube / n * half
    sphere = radius * outer / np.linalg.norm(outer, axis=-1, keepdims=True)
    growth = 0.5 / radius
    layers = [sphere * l / n_in for l in range(n_in)]
    for m in range(n_out + 1):
        s = (growth ** (m / n_out) - 1) / (growth - 1)
        layers.append((1 - s) * sphere + s * outer)
    points = np.stack(layers, axis=3)
    direction = (cube[..., 0] * (n + 1) + cube[..., 1]) * (n + 1) + cube[..., 2]
    key = direction[..., None] * (levels + 1) + np.arange(levels + 1)
    key[..., 0] = 0                       # all rays share the pore centre
    _, first, inverse = np.unique(key.ravel(), return_index=True, return_inverse=True)
    xyz = points.reshape(-1, 3)[first]
    ids = inverse.reshape(key.shape)
    corners = list(product((0, 1), repeat=3))
    conn = np.stack([ids[:, a:n + a, b:n + b, c:levels + c].ravel()
                     for a, b, c in corners], axis=1)
    matrix = np.broadcast_to(np.arange(levels) >= n_in, (3, n, n, levels)).ravel()
    sign = 2.0 * np.array(corners) - 1
    gauss = sign / np.sqrt(3)
    dshape = np.empty((8, 8, 3))
    for k in range(3):
        a, b = [q for q in range(3) if q != k]
        dshape[:, :, k] = (sign[None, :, k] / 8
                           * (1 + gauss[:, None, a] * sign[None, :, a])
                           * (1 + gauss[:, None, b] * sign[None, :, b]))
    jac = np.einsum("gak,eai->egki", dshape, xyz[conn])
    weight = 8 * np.abs(np.linalg.det(jac))      # eight octants
    grad = np.einsum("egik,gak->egia", np.linalg.inv(jac), dshape)
    z = xyz[:, 2]
    free = np.where((z > 1e-10) & (z < half[2] - 1e-10))[0]
    return SimpleNamespace(conn=conn, matrix=matrix, w=weight, z=z, free=free,
                           grad=grad.reshape(len(conn), 24, 8))


def conjugate_gradient(a, b):
    inv_diag = 1 / a.diagonal()
    x = np.zeros_like(b)
    r = b.copy()
    y = inv_diag * r
    d = y.copy()
    rho = r @ y
    target = 1e-11 * np.linalg.norm(b)
    for _ in range(4000):
        ad = a @ d
        step = rho / (d @ ad)
        x += step * d
        r -= step * ad
        if np.linalg.norm(r) < target:
            return x
        y = inv_diag * r
        rho_new = r @ y
        d = y + rho_new / rho * d
        rho = rho_new
    raise RuntimeError("linear solver did not converge")


def solve_field(cell, eps):
    """Field at the quadrature points for permittivity eps and mean field 1 along z."""
    scale = np.repeat(cell.w * eps, 3, axis=1)[:, :, None]
    local = np.swapaxes(cell.grad, 1, 2) @ (cell.grad * scale)
    rows = np.repeat(cell.conn, 8, axis=1).ravel()
    cols = np.tile(cell.conn, (1, 8)).ravel()
    size = len(cell.z)
    a = coo_matrix((local.ravel(), (rows, cols)), shape=(size, size)).tocsr()
    u = cell.z.astype(eps.dtype)
    rhs = -(a @ u)[cell.free]
    a_free = a[cell.free][:, cell.free]
    if np.iscomplexobj(eps):
        u[cell.free] += spsolve(a_free.tocsc(), rhs)
    else:
        u[cell.free] += conjugate_gradient(a_free, rhs)
    return (cell.grad @ u[cell.conn][:, :, None]).reshape(len(cell.conn), 8, 3)


def linear_eps(cell, eps_m, eps_p):
    return np.where(cell.matrix[:, None], eps_m, eps_p) * np.ones((1, 8))


def mean_d(cell, eps, field):
    return np.sum(cell.w * eps * field[..., 2])


def nonlinear_response(cell, eps_lin, strength, rounds):
    """Mean D/eps0 for chi_m*E0^2 = strength, by repeated field-dependent solves."""
    field = solve_field(cell, eps_lin)
    for _ in range(rounds):
        kerr = strength * np.sum(np.abs(field) ** 2, axis=-1) * cell.matrix[:, None]
        field = solve_field(cell, eps_lin + kerr)
    kerr = strength * np.sum(np.abs(field) ** 2, axis=-1) * cell.matrix[:, None]
    return mean_d(cell, eps_lin + kerr, field), field, kerr


def moments(cell, field, mask):
    w = cell.w[mask]
    sq = np.sum(field[mask] ** 2, axis=-1)
    return np.sum(w), np.sum(w * sq), np.sum(w * sq ** 2), np.sqrt(sq.max())


def study(p, eps_m, eps_p, n, aspect=1.0):
    cell = build_cell(p, n, aspect)
    eps = linear_eps(cell, eps_m, eps_p)
    field = solve_field(cell, eps)
    vm, m2, m4, peak = moments(cell, field, cell.matrix)
    vp, p2, p4, _ = moments(cell, field, ~cell.matrix)
    return np.array([mean_d(cell, eps, field), m2, m4, m2 ** 2 / vm,
                     vm * m4 / m2 ** 2 - 1, vp * p4 / p2 ** 2 - 1,
                     peak, np.sqrt(p2 / vp)])


def extrapolate(coarse, fine, n_coarse, n_fine):
    return (n_fine ** 2 * fine - n_coarse ** 2 * coarse) / (n_fine ** 2 - n_coarse ** 2)


# ---------------------------------------------------------------- example inputs
p, eps_m, eps_p = 0.30, 3.0, 1.0
beta = (eps_p - eps_m) / (eps_p + 2 * eps_m)
chi_m = 2e-6              # (cm/MV)^2, rough electronic size for silica
applied = 1.0             # MV/cm
thickness = 100.0         # nm
pore_diameter = 2.0       # nm

# ---------------------------------------------------------------- linear moments
s8, s12, s16 = (study(p, eps_m, eps_p, n) for n in (8, 12, 16))
best = extrapolate(s8, s16, 8, 16)
other = extrapolate(s8, s12, 8, 12)
eps_e, m2, chi_ratio, dec_ratio, excess, excess_pore = best[:6]
peak, pore_rms = s16[6], best[7]
mesh_error = abs(excess - other[4])
assert abs(chi_ratio / other[2] - 1) < 3e-3
assert mesh_error < 0.03 * excess

# Maxwell Garnett permittivity and its derivative against the cell solution
mg = eps_m * (1 + 2 * p * beta) / (1 - p * beta)
mg_slope = ((1 + 2 * p * beta) / (1 - p * beta)
            - p * (1 - beta) * (1 + 2 * beta) / (1 - p * beta) ** 2)
assert abs(mg / eps_e - 1) < 3e-3
assert abs(mg_slope / m2 - 1) < 1e-2

# second moment equals the derivative of the effective permittivity
cell = build_cell(p, 8)
delta = 0.01
upper, lower = (mean_d(cell, linear_eps(cell, e, eps_p),
                       solve_field(cell, linear_eps(cell, e, eps_p)))
                for e in (eps_m + delta, eps_m - delta))
slope_fd = (upper - lower) / (2 * delta)
assert abs(slope_fd - s8[1]) < 1e-5

# ------------------------------------------------- fourth moment against nonlinear solve
eps_lin = linear_eps(cell, eps_m, eps_p)
field_lin = solve_field(cell, eps_lin)
r1, r2 = ((nonlinear_response(cell, eps_lin, s, 10)[0] - s8[0]) / s
          for s in (0.01, 0.02))
cubic = 2 * r1 - r2
assert abs(cubic / s8[2] - 1) < 1e-4
assert abs(cubic / s8[3] - 1) > 0.02          # the squared second moment fails
assert r2 < r1 < s8[2]                        # for chi_m > 0 the next order lowers the response
next_order = (r1 - r2) / 0.01 / cubic         # relative loss per unit chi_m*E0^2

# exact reciprocity identity at strong nonlinearity
d_strong, field_strong, kerr = nonlinear_response(cell, eps_lin, 1.0, 40)
overlap = np.sum(cell.w * kerr * np.sum(field_strong * field_lin, axis=-1))
assert abs((d_strong - s8[0]) / overlap - 1) < 1e-7

# ---------------------------------------------------------------- dilute pores
def dilute_excess(b):
    """Coefficient of p in chi_e/chi_dec - 1, closed form. For complex b, chi_dec
    stands for the product estimate f * chi_m * <|E|^2>_m * <E.E>_m / E0^4."""
    re, mod2 = np.real(b), abs(b) ** 2
    return 3.2 * b * re + 0.8 * (b * b * re + b * mod2) + 1.6 * mod2 * b * b


def dilute_quadrature(b):
    """Same coefficient by integrating the dipole field outside one sphere."""
    x, wx = np.polynomial.legendre.leggauss(24)
    t = (x[:, None] + 1) / 2                  # t = (radius/r)^3
    c = x[None, :]
    e_r = c * (1 + 2 * b * t)
    e_t = -np.sqrt(1 - c * c) * (1 - b * t)
    intensity = abs(e_r) ** 2 + abs(e_t) ** 2
    square = e_r ** 2 + e_t ** 2
    weight = wx[:, None] / 2 * wx[None, :] / 2
    return np.sum(weight * (intensity - 1) * (square - 1) / t ** 2)


for b in (beta, -0.5, 0.4, 1.0, 1j, 0.3 + 0.6j):
    assert abs(dilute_quadrature(b) - dilute_excess(b)) < 1e-9
real_form = 1.6 * beta ** 2 * (2 + beta + beta ** 2)
assert abs(real_form - dilute_quadrature(beta)) < 1e-9

p_low = 0.01
low8, low16 = (study(p_low, eps_m, eps_p, n) for n in (8, 16))
low = extrapolate(low8, low16, 8, 16)
chi_slope = -1 + 4 * beta + 7.2 * beta ** 2 + 1.6 * beta ** 3 + 1.6 * beta ** 4
# tolerances cover the neglected terms of relative order a few times p_low
assert abs(low[4] / (p_low * real_form) - 1) < 0.06
assert abs((low[2] - 1) / (p_low * chi_slope) - 1) < 0.06
assert abs(low16[5]) < 0.2 * low16[4]         # nearly uniform field inside the pore

# ---------------------------------------------------------------- lossy counterexample
p_loss = 0.03
eps_loss = eps_m * (1 + 2j) / (1 - 1j)        # gives beta = i
cell_c = build_cell(p_loss, 8)
eps_c = linear_eps(cell_c, eps_m, eps_loss)
field_c = solve_field(cell_c, eps_c)
eps_e_c = mean_d(cell_c, eps_c, field_c)
mask = cell_c.matrix
w_c = cell_c.w[mask]
int_c = np.sum(np.abs(field_c[mask]) ** 2, axis=-1)
sq_c = np.sum(field_c[mask] ** 2, axis=-1)
chi_c = np.sum(w_c * int_c * sq_c)
dec_c = np.sum(w_c * int_c) * np.sum(w_c * sq_c) / np.sum(w_c)
dec_abs = np.sum(w_c * int_c) ** 2 / np.sum(w_c)
q1, q2 = ((nonlinear_response(cell_c, eps_c, s, 7)[0] - eps_e_c) / s
          for s in (0.005, 0.01))
assert abs((2 * q1 - q2) / chi_c - 1) < 1e-3
assert abs(chi_c) < abs(dec_c) <= dec_abs
loss_ratio = abs(chi_c) / abs(dec_c)
loss_ratio_abs = abs(chi_c) / dec_abs

# ---------------------------------------------------------------- film numbers
chi_e, chi_dec = chi_m * chi_ratio, chi_m * dec_ratio
voltage = applied * 1e8 * thickness * 1e-9
kerr_ppm = 3 * chi_e * applied ** 2 / eps_e * 1e6
dec_ppm = 3 * chi_dec * applied ** 2 / eps_e * 1e6
field_si = applied * 1e8
# neglected effects; the material values here are rough, and the thinning
# estimate assumes a permittivity unaffected by strain
modulus, temp_coeff, breakdown = 8.0, 30.0, 5.0       # GPa, ppm/K, MV/cm
leakage, frequency = 1e-9, 1e6                        # A/cm2, Hz
barrier, mass = 3.0, 0.5                              # eV, electron masses
thin_ppm = 1.5 * const.epsilon_0 * eps_e * field_si ** 2 / (modulus * 1e9) * 1e6
drift_mk = kerr_ppm / temp_coeff * 1e3
leak_ratio = leakage * 1e4 / (2 * np.pi * frequency * const.epsilon_0 * eps_e * field_si)
tunnel = (4 * np.sqrt(2 * mass * const.m_e) * (barrier * const.e) ** 1.5
          / (3 * const.e * const.hbar * peak * field_si))
pore_drop = pore_rms * field_si * pore_diameter * 1e-9
shapes = []
for aspect in (0.9, 1.1):
    a8, a12 = (study(p, eps_m, eps_p, n, aspect) for n in (8, 12))
    shapes.append(extrapolate(a8, a12, 8, 12)[4])

print(f"porosity p: {p:.2f}")
print(f"matrix, pore permittivity: {eps_m:.1f}, {eps_p:.1f}")
print(f"polarizability factor beta: {beta:.4f}")
print(f"matrix Kerr coefficient: {chi_m:.1e} (cm/MV)^2")
print(f"same in SI: {chi_m * 1e-16:.1e} m^2/V^2")
print(f"applied field: {applied:.1f} MV/cm")
print(f"film thickness: {thickness:.0f} nm, voltage: {voltage:.1f} V")
print(f"effective permittivity, cell: {eps_e:.4f}")
print(f"effective permittivity, Maxwell Garnett: {mg:.4f}")
print(f"f<E^2>_m/E0^2, cell: {m2:.4f}")
print(f"d eps_e/d eps_m, Maxwell Garnett: {mg_slope:.4f}")
print(f"<E^2>_m/E0^2: {m2 / (1 - p):.4f}")
print(f"<E^4>_m/E0^4: {chi_ratio / (1 - p):.4f}")
print(f"chi_e/chi_m, fourth moment: {chi_ratio:.4f}")
print(f"chi_dec/chi_m, squared second moment: {dec_ratio:.4f}")
print(f"chi_dec/chi_m from Maxwell Garnett: {mg_slope ** 2 / (1 - p):.4f}")
print(f"chi_e/chi_dec - 1: {100 * excess:.2f} %")
print(f"shortfall 1 - chi_dec/chi_e: {100 * excess / (1 + excess):.2f} %")
print(f"difference of two mesh extrapolations: {100 * mesh_error:.3f} % points")
print(f"dilute law for chi_e/chi_dec - 1: {100 * p * real_form:.2f} %")
print(f"same excess if the pore were nonlinear: {100 * excess_pore:.2f} %")
print(f"coarse mesh, d eps_e/d eps_m by differences: {slope_fd:.6f}")
print(f"coarse mesh, second moment: {s8[1]:.6f}")
print(f"coarse mesh, cubic term of nonlinear solve: {cubic:.6f}")
print(f"coarse mesh, fourth moment: {s8[2]:.6f}")
print(f"coarse mesh, squared second moment: {s8[3]:.6f}")
print(f"p = {p_low}: excess/p, cell: {low[4] / p_low:.4f}")
print(f"p = {p_low}: excess/p, dilute law: {real_form:.4f}")
print(f"p = {p_low}: (chi_e/chi_m - 1)/p, cell: {(low[2] - 1) / p_low:.4f}")
print(f"p = {p_low}: same, dilute law: {chi_slope:.4f}")
print(f"lossy case: p = {p_loss}, pore permittivity {eps_loss:.2f}")
print(f"lossy case, dilute coefficient: {dilute_excess(1j):.2f}")
print(f"lossy case, |chi_e|/|product estimate|: {loss_ratio:.4f}")
print(f"lossy case, |chi_e|/<|E|^2>^2 estimate: {loss_ratio_abs:.4f}")
print(f"effective Kerr coefficient: {chi_e:.3e} (cm/MV)^2")
print(f"same in SI: {chi_e * 1e-16:.3e} m^2/V^2")
print(f"decoupled Kerr coefficient: {chi_dec:.3e} (cm/MV)^2")
print(f"Kerr capacitance change: {kerr_ppm:.3f} ppm")
print(f"decoupled capacitance change: {dec_ppm:.3f} ppm")
print(f"Kerr voltage coefficient: {kerr_ppm / voltage ** 2:.5f} ppm/V^2")
print(f"excess, cell height/cube edge 0.9: {100 * shapes[0]:.2f} %")
print(f"excess, cell height/cube edge 1.1: {100 * shapes[1]:.2f} %")
print(f"coarse mesh, next order in mean D, relative: {next_order * chi_m * applied ** 2:.1e}")
print(f"thinning, modulus {modulus:.0f} GPa: {thin_ppm:.1f} ppm")
print(f"thinning/Kerr change: {thin_ppm / kerr_ppm:.1f}")
print(f"drift equal to Kerr at {temp_coeff:.0f} ppm/K: {drift_mk:.1f} mK")
print(f"leakage {leakage:.0e} A/cm2, frequency {frequency / 1e6:.0f} MHz")
print(f"leakage/displacement current: {leak_ratio:.1e}")
print(f"largest sampled matrix field: {peak * applied:.2f} MV/cm")
print(f"fraction of rough {breakdown:.0f} MV/cm breakdown: {peak * applied / breakdown:.2f}")
print(f"tunnel barrier {barrier:.0f} eV, mass {mass:.1f} m_e")
print(f"log10 of tunnelling exponential: {-tunnel / np.log(10):.0f}")
print(f"voltage across a {pore_diameter:.0f} nm pore: {pore_drop:.2f} V")
print("no test failed")
```

Output:

```
porosity p: 0.30
matrix, pore permittivity: 3.0, 1.0
polarizability factor beta: -0.2857
matrix Kerr coefficient: 2.0e-06 (cm/MV)^2
same in SI: 2.0e-22 m^2/V^2
applied field: 1.0 MV/cm
film thickness: 100 nm, voltage: 10.0 V
effective permittivity, cell: 2.2877
effective permittivity, Maxwell Garnett: 2.2895
f<E^2>_m/E0^2, cell: 0.6212
d eps_e/d eps_m, Maxwell Garnett: 0.6229
<E^2>_m/E0^2: 0.8874
<E^4>_m/E0^4: 0.8800
chi_e/chi_m, fourth moment: 0.6160
chi_dec/chi_m, squared second moment: 0.5513
chi_dec/chi_m from Maxwell Garnett: 0.5543
chi_e/chi_dec - 1: 11.74 %
shortfall 1 - chi_dec/chi_e: 10.50 %
difference of two mesh extrapolations: 0.000 % points
dilute law for chi_e/chi_dec - 1: 7.04 %
same excess if the pore were nonlinear: 0.66 %
coarse mesh, d eps_e/d eps_m by differences: 0.623247
coarse mesh, second moment: 0.623247
coarse mesh, cubic term of nonlinear solve: 0.618108
coarse mesh, fourth moment: 0.618112
coarse mesh, squared second moment: 0.553784
p = 0.01: excess/p, cell: 0.2435
p = 0.01: excess/p, dilute law: 0.2346
p = 0.01: (chi_e/chi_m - 1)/p, cell: -1.5643
p = 0.01: same, dilute law: -1.5818
lossy case: p = 0.03, pore permittivity -1.50+4.50j
lossy case, dilute coefficient: -1.60+0.80j
lossy case, |chi_e|/|product estimate|: 0.9581
lossy case, |chi_e|/<|E|^2>^2 estimate: 0.8507
effective Kerr coefficient: 1.232e-06 (cm/MV)^2
same in SI: 1.232e-22 m^2/V^2
decoupled Kerr coefficient: 1.103e-06 (cm/MV)^2
Kerr capacitance change: 1.616 ppm
decoupled capacitance change: 1.446 ppm
Kerr voltage coefficient: 0.01616 ppm/V^2
excess, cell height/cube edge 0.9: 8.16 %
excess, cell height/cube edge 1.1: 15.76 %
coarse mesh, next order in mean D, relative: 5.4e-08
thinning, modulus 8 GPa: 38.0 ppm
thinning/Kerr change: 23.5
drift equal to Kerr at 30 ppm/K: 53.9 mK
leakage 1e-09 A/cm2, frequency 1 MHz
leakage/displacement current: 7.9e-10
largest sampled matrix field: 1.29 MV/cm
fraction of rough 5 MV/cm breakdown: 0.26
tunnel barrier 3 eV, mass 0.5 m_e
log10 of tunnelling exponential: -84
voltage across a 2 nm pore: 0.24 V
no test failed
```
